**Inward force on the top layer of Al(111), (100) and (110): scaling and limits**

**Model and conventions**

Point ions of charge Ze sit in identical planes with spacing d and area A per ion, so the volume per ion is Ω = Ad. A rigid uniform electron background neutralises them and ends in a flat face at d/2 above the top plane. The outward normal is positive, and e² stands for q²/(4πε₀), with q the elementary charge. The top plane moves rigidly by u, while the background and all other planes stay fixed. Each plane is shifted sideways by τ from its neighbour, so plane n below the top has the lateral offset τₙ = nτ.

**The force**

Divide the crystal into slabs, each holding one ion plane at its centre. A slab is neutral and symmetric, so its laterally averaged field vanishes outside it. The top slab exerts no normal force on its own undisplaced ions, by symmetry.

What remains is the lateral ripple of the deeper planes. By Laplace's equation, the component of a plane's potential with reciprocal vector G ≠ 0 is (2πZe/AG) exp(−G|z|). Differentiating the energy of a top ion gives

F = (2πZ²e²/A) S, S = Σₙ Σ_G exp(−nGd) cos(nG·τ), with n ≥ 1 and G ≠ 0.

With g = Gd and θ = G·τ, the geometric sum over n gives

S = ½ Σ_G (cos θ − e^(−g)) / (cosh g − cos θ).

**Dimensional analysis**

The background field has slope −4πZe/Ω. Displacing the top plane therefore produces a restoring force −K₀u, with K₀ = 4πZ²e²/Ω. Dividing F by K₀d gives

u/d ≈ S/2.

Charge and lattice size cancel:

- **Charge Z:** F and K₀ both scale as Z², so u does not depend on Z, whether Z is small or large.
- **Lattice edge a, at fixed shape:** F scales as a⁻², K₀ as a⁻³ and u as a.
- **Shape:** this alone sets u/d.

**Small and larger displacements**

Let x = u/d, with |x| < ½ so that the ions stay inside the background. Force balance reads

x = ½ Σₙ Σ_G exp[−g(n + x)] cos(nθ).

Expanding to first order in x gives

x ≈ S/(2 + S₁), S₁ = Σₙ Σ_G g exp(−ng) cos(nθ).

The ripple correction to the stiffness becomes comparable with K₀ when |S₁| is about 2.

**Closely packed and open limits**

Take a square lattice of side b with each plane over the hollows of the next, and let r = d/b. Then g = 2πr√(h² + k²) and cos θ = (−1)^(h+k), with integers h and k.

*Large r.* The shortest vectors dominate:

S ≈ −4 exp(−2πr) [1 − exp(−2π(√2 − 1)r)].

The force is inward and grows exponentially as r falls. The correction, from the second shell, weakens it.

*Small r.* Many vectors contribute. A Mellin transform turns the sum into a contour integral of

Γ(s) ζ(s) E(s) (2πr)^(−s) [2^(−s/2) − (1 − 2^(−s/2))(1 − 2^(1−s))],

where E(s) = 4ζ(s/2)β(s/2) is the continued sum of (h² + k²)^(−s/2) without the origin, and β(s) = Σₘ (−1)^m (2m + 1)^(−s) with m ≥ 0. The poles at s = 2, 1 and 0 give

S = π/(48r²) − κ/r + ½ + O(r), κ = −√2 ζ(½)β(½)/π = 0.439.

The first term is outward. It is the repulsion from ions directly below, at depths 2d, 4d and so on.

*Crossovers.* The three terms have a minimum at r = π/(24κ) = 0.298. They change sign at r₀ = κ − √(κ² − π/24) = 0.190. The full sum confirms both: it has a local minimum within one tenth of the first value and a sign change within one fiftieth of the second. At fixed b, the magnitude of the inward force thus has a local maximum at the minimum of S. Al(100), with r = 1/√2, lies on the larger-r side.

**Numbers for aluminium**

The fcc geometry fixes every entry below. G₁ is the shortest reciprocal vector, and "first shell" keeps only the vectors of length G₁ and n = 1.

| Face | G₁d | First shell S/2 (%) | Full S/2 (%) | S/(2 + S₁) (%) |
|---|---|---|---|---|
| (111) | 5.92 | −0.401 | −0.393 | −0.402 |
| (100) | 4.44 | −2.35 | −1.94 | −2.11 |
| (110) | 2.22 | −10.8 | −9.24 | −11.2 |

These are model contractions as fractions of d. They grow from (111) through (100) to (110), as G₁d falls.

For absolute scales, assume a cubic edge of 4 Å and Z = 3. The (110) force is then −13.3 eV/Å per ion, and K₀ is 102 eV/Å².

Thermal expansion illustrates the size scaling. With the compiled coefficient for Al of 23.1 ppm/K at 293 K (Kaye and Laby Online, NPL), a rise of 10 K lowers the magnitude of F by 0.0462 % and raises that of u by 0.0231 %, at fixed Z. The ratio u/d is unchanged.